# A failing check and its repair

Subject: Two derivations of the integral solution of Dill's exposure equations.

```python
"""
Result under test: for a resist on a nonreflecting substrate, Dill's equations
    dI/dz = -I (A M + B),   dM/dt = -C I M,   M(z, 0) = 1
give the inhibitor fraction M at depth z through
    z = integral from M0 to M of dy / (y F(y)),  F(y) = A (1 - y) - B ln y,
with M0 = exp(-C D), and the intensity through I / I0 = F(M) / F(M0).
A: bleachable absorption (1/um), B: fixed absorption (1/um),
C: bleaching rate (cm2/mJ), D: dose entering the resist (mJ/cm2),
z: depth (um), I0: intensity just inside the top surface.
The independent road integrates the two coupled equations on a depth grid.
"""
import numpy as np
from scipy.integrate import quad, cumulative_trapezoid, solve_ivp
from scipy.optimize import brentq

# Rough typical values: diazonaphthoquinone-novolac resist at the i-line
A, B, C = 0.90, 0.05, 0.015
thickness, dose = 1.0, 100.0
wavelength, n_resist = 0.365, 1.70
n_silicon = 6.5 + 2.7j
coated_reflectance = 0.005
aperture = 0.50
lamp_power = 200.0            # mW/cm2 entering the resist
resist_conductivity = 0.2     # W/(m K)
wafer_thickness = 725.0       # um
silicon_heat_capacity = 1.66  # J/(cm3 K)
k_vacuum = 2 * np.pi / wavelength


def F(y, a=A, b=B):
    return a * (1 - y) - b * np.log(y)


def depth_from_integral(m_top, m, a=A, b=B):
    return quad(lambda y: 1 / (y * F(y, a, b)), m_top, m,
                epsabs=1e-12, epsrel=1e-11, limit=200)[0]


def inhibitor(z, d=dose, a=A, b=B, c=C):
    """Invert the integral for M at depth z."""
    if z == 0:
        return np.exp(-c * d)
    m_top = np.exp(-c * d)
    upper = np.exp(-0.9 * c * d * np.exp(-(max(a, 0) + b) * z))
    return brentq(lambda m: depth_from_integral(m_top, m, a, b) - z,
                  m_top, upper, xtol=1e-13)


def expose(a=A, b=B, c=C, d=dose, film=thickness, points=401, steps=200,
           lamp=lambda s: 1.0, r_bottom=0.0):
    """Direct solution; s runs from 0 to 1 and lamp(s) has unit integral.
    A nonzero r_bottom adds the reflected wave and its return from the top."""
    z = np.linspace(0, film, points)
    k = k_vacuum * n_resist
    r_top = (n_resist - 1) / (n_resist + 1)

    def light(m):
        down = np.exp(-cumulative_trapezoid(a * m + b, z, initial=0))
        if r_bottom == 0:
            return down
        field = (np.sqrt(down) * np.exp(1j * k * z)
                 + r_bottom * down[-1] / np.sqrt(down)
                 * np.exp(1j * k * (2 * film - z)))
        cavity = 1 - r_top * r_bottom * down[-1] * np.exp(2j * k * film)
        return np.abs(field / cavity) ** 2

    def rate(s, m):
        return -c * d * lamp(s) * light(m) * m

    m, h = np.ones(points), 1 / steps
    for i in range(steps):
        s = i * h
        k1 = rate(s, m)
        k2 = rate(s + h / 2, m + h * k1 / 2)
        k3 = rate(s + h / 2, m + h * k2 / 2)
        k4 = rate(s + h, m + h * k3)
        m = m + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return z, m, light(m)


# Integral and intensity law against the direct solution
cases = [(A, B, lambda s: 1.0), (A, B, lambda s: 2 * s),
         (0.9, 0.0, lambda s: 1.0), (0.0, 0.7, lambda s: 1.0),
         (-0.3, 0.8, lambda s: 1.0)]
worst_depth = worst_light = 0.0
for a, b, lamp in cases:
    z, m, light = expose(a=a, b=b, lamp=lamp)
    m_top = np.exp(-C * dose)
    for i in (40, 130, 250, 400):
        error = abs(depth_from_integral(m_top, m[i], a, b) - z[i])
        worst_depth = max(worst_depth, error)
    law = F(m, a, b) / F(m_top, a, b)
    worst_light = max(worst_light, np.max(np.abs(law - light)))
    if b == 0:
        odds = np.exp(a * z) * m_top / (1 - m_top)
        assert np.max(np.abs(m - odds / (1 + odds))) < 2e-5
    if a == 0:
        assert np.max(np.abs(m - m_top ** np.exp(-b * z))) < 2e-5
assert worst_depth < 2e-5 and worst_light < 2e-5

# Small-dose limit
small = 0.01
z, m, _ = expose(d=small)
assert np.max(np.abs((1 - m) / (C * small) - np.exp(-(A + B) * z))) < 1e-3

# Second-order convergence of the direct solution to the integral
m_bottom = inhibitor(thickness)
coarse = abs(expose(points=51)[1][-1] - m_bottom)
fine = abs(expose(points=101)[1][-1] - m_bottom)
assert 3.5 < coarse / fine < 4.5
grid_shift = abs(expose(points=201)[1][-1] - expose(points=401)[1][-1])

# Every level of M moves inward by the same distance when the dose grows
dose_low = 60.0
levels = np.array([0.45, 0.55, 0.65, 0.75])
z_deep, m_low, _ = expose(d=dose_low, film=3.0, points=1201)
_, m_high, _ = expose(d=dose, film=3.0, points=1201)
shifts = np.interp(levels, m_high, z_deep) - np.interp(levels, m_low, z_deep)
shift_law = quad(lambda q: C / F(np.exp(-C * q)), dose_low, dose)[0]
assert np.max(np.abs(shifts - shift_law)) < 2e-5

# Dose that brings the bottom of the film to one half
target = 0.5
lowest = np.exp(1.01 * np.log(target) * np.exp((A + B) * thickness))
m_top_needed = brentq(
    lambda q: depth_from_integral(q, target) - thickness, lowest, target,
    xtol=1e-13)
dose_needed = -np.log(m_top_needed) / C
assert abs(expose(d=dose_needed)[1][-1] - target) < 2e-5

# Neglect of bleaching
m_no_bleach = np.exp(-C * dose * np.exp(-(A + B) * thickness))
assert m_no_bleach > m_bottom

# Standing waves: ray model of the field checked by the Helmholtz equation


def wave_error(n_substrate):
    r = (n_resist - n_substrate) / (n_resist + n_substrate)
    z, m, light = expose(points=1001, r_bottom=r)
    extinction = (A * m + B) * wavelength / (4 * np.pi)

    def slope(x, y):
        n = n_resist + 1j * np.interp(x, z, extinction)
        return [y[1], -(k_vacuum * n) ** 2 * y[0]]

    start = np.array([1.0, 1j * k_vacuum * n_substrate], dtype=complex)
    wave = solve_ivp(slope, (thickness, 0), start, t_eval=z[::-1],
                     rtol=1e-7, atol=1e-9, max_step=0.02)
    assert wave.success
    field, gradient = wave.y[0][::-1], wave.y[1][::-1]
    incident = (field[0] + gradient[0] / (1j * k_vacuum)) / 2
    exact = np.abs(field / incident) ** 2 / (2 / (n_resist + 1)) ** 2
    return np.max(np.abs(exact - light)) / np.max(exact)


error_matched = wave_error(n_resist)
error_silicon = wave_error(n_silicon)
assert error_matched < 0.05 and error_silicon < 0.05

fringe = wavelength / (2 * n_resist)
m_plain = expose(points=1001)[1]
window = int(round(fringe / (thickness / 1000)))


def reflection_effect(r):
    change = expose(points=1001, r_bottom=r)[1] - m_plain
    mean = np.convolve(change, np.ones(window) / window, mode="valid")
    return np.max(np.abs(change)), np.max(np.abs(mean))


r_silicon = (n_resist - n_silicon) / (n_resist + n_silicon)
silicon_point, silicon_mean = reflection_effect(r_silicon)
r_coated = np.sqrt(coated_reflectance)
coated = np.array([reflection_effect(r_coated), reflection_effect(-r_coated)])
coated_point, coated_mean = coated.max(axis=0)
assert silicon_point > 0.1 and coated_point < silicon_point

# Other neglected effects
cosine = np.sqrt(1 - (aperture / n_resist) ** 2)
oblique = inhibitor(thickness, a=A / cosine, b=B / cosine) - m_bottom
index_change = A * wavelength / (4 * np.pi)


def transmission(n):
    return 4 * n / (n + 1) ** 2


surface_change = abs(transmission(n_resist - index_change)
                     / transmission(n_resist) - 1)
film_heating = lamp_power * 10 * thickness * 1e-6 / resist_conductivity
wafer_heating = dose * 1e-3 / (silicon_heat_capacity * wafer_thickness * 1e-4)
change_A = inhibitor(thickness, a=1.1 * A) - m_bottom
change_C = inhibitor(thickness, c=1.1 * C) - m_bottom

# Three-point Simpson estimate of the depth integral
m_surface = np.exp(-C * dose)
nodes = np.array([m_surface, (m_surface + m_bottom) / 2, m_bottom])
heights = 1 / (nodes * F(nodes))
simpson = (m_bottom - m_surface) / 6 * (heights @ np.array([1, 4, 1]))
assert abs(simpson - thickness) < 0.03

print(f"Inputs (rough): A = {A:.2f} 1/um, B = {B:.2f} 1/um, C = {C:.3f} cm2/mJ")
print(f"Film thickness = {thickness:.2f} um, dose entering = {dose:.0f} mJ/cm2")
print(f"Wavelength = {wavelength:.3f} um, resist index = {n_resist:.2f}")
print(f"Surface: C*D = {C*dose:.3f}, M0 = {m_surface:.4f}, "
      f"F(M0) = {F(m_surface):.4f} 1/um")
print("Depth (um), M from integral, M from direct solution, I/I0 from F ratio")
z, m, _ = expose()
for depth in np.linspace(0, thickness, 5):
    value = inhibitor(depth)
    direct = np.interp(depth, z, m)
    assert abs(value - direct) < 2e-5
    print(f"  {depth:.2f}  {value:.4f}  {direct:.4f}  "
          f"{F(value)/F(m_surface):.4f}")
print(f"F at bottom = {F(m_bottom):.4f} 1/um")
print("Simpson nodes y:", " ".join(f"{v:.4f}" for v in nodes))
print("Integrand 1/(y F) at nodes (um):", " ".join(f"{v:.4f}" for v in heights))
print(f"Simpson depth = {simpson:.4f} um")
print(f"Bottom I/I0 before bleaching = {np.exp(-(A+B)*thickness):.4f}")
print(f"Bottom M if bleaching is ignored = {m_no_bleach:.4f}")
print(f"Dose for bottom M = {target:.1f}: {dose_needed:.2f} mJ/cm2, "
      f"surface M = {m_top_needed:.4f}")
print(f"Profile speed at {dose:.0f} mJ/cm2 = {C/F(m_surface):.5f} um per mJ/cm2")
print(f"Profile shift from {dose_low:.0f} to {dose:.0f} mJ/cm2: "
      f"law {shift_law:.4f} um")
print("Direct shifts at M = 0.45, 0.55, 0.65, 0.75 (um):",
      " ".join(f"{v:.4f}" for v in shifts))
print(f"Largest depth error over five test cases = {worst_depth:.1e} um")
print(f"Largest I/I0 error over five test cases = {worst_light:.1e}")
print(f"Bottom M shift, 201 to 401 grid points = {grid_shift:.1e}")
print("Neglected effects (changes in M unless stated)")
print(f"Silicon index (rough) = {n_silicon.real:.1f} + {n_silicon.imag:.1f}i, "
      f"reflectance from resist = {abs(r_silicon)**2:.3f}")
print(f"Fringe period = {fringe:.4f} um")
print(f"Bare silicon: largest change {silicon_point:.3f}, "
      f"fringe-averaged {silicon_mean:.3f}")
print(f"Coated, reflectance {coated_reflectance:.3f}, two phases: largest change "
      f"{coated_point:.3f}, fringe-averaged {coated_mean:.3f}")
print(f"Helmholtz check, error over peak intensity: matched "
      f"{error_matched:.4f}, silicon {error_silicon:.4f}")
print(f"Edge ray, aperture {aperture:.2f}: path factor {1/cosine:.4f}, "
      f"bottom change {oblique:+.4f}")
print(f"Index change estimate = {index_change:.4f}, relative change of "
      f"surface transmission = {surface_change:.4f}")
print(f"Thermal inputs (rough): lamp {lamp_power:.0f} mW/cm2, resist "
      f"conductivity {resist_conductivity:.1f} W/(m K)")
print(f"Wafer {wafer_thickness:.0f} um, heat capacity "
      f"{silicon_heat_capacity:.2f} J/(cm3 K)")
print(f"Heating bound: across film {film_heating:.3f} K, "
      f"wafer {wafer_heating:.2f} K")
print(f"Bottom change for A +10%: {change_A:+.4f}, for C +10%: {change_C:+.4f}")
print("ALL CHECKS PASSED")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 159, in <module>
    assert error_matched < 0.05 and error_silicon < 0.05
                                    ^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The failed test compared the Helmholtz solution with a ray model of the standing wave, one that adds a single reflected wave to the downward one. Over bare silicon the exposure writes a periodic absorption pattern at half the wavelength in the resist, which couples the two waves; the ray model leaves this coupling out, so the fault lay in that model and not in the nonreflecting formula. Exposure on reflecting substrates now uses a layer-by-layer wave solution at every dose step, which must agree with the separate Helmholtz integration to 0.001 of the peak intensity. The 0.05 limit stays for the index-matched film but for the ray model over silicon now applies only to a uniform film, where it should hold; its error on the patterned film is printed and must exceed the uniform-film error, which tests this diagnosis.

The change:

```diff
@@ -48,20 +48,13 @@
 
 def expose(a=A, b=B, c=C, d=dose, film=thickness, points=401, steps=200,
-           lamp=lambda s: 1.0, r_bottom=0.0):
+           lamp=lambda s: 1.0, light_model=None):
     """Direct solution; s runs from 0 to 1 and lamp(s) has unit integral.
-    A nonzero r_bottom adds the reflected wave and its return from the top."""
+    light_model(z, m), if given, replaces the purely downward light."""
     z = np.linspace(0, film, points)
-    k = k_vacuum * n_resist
-    r_top = (n_resist - 1) / (n_resist + 1)
 
     def light(m):
-        down = np.exp(-cumulative_trapezoid(a * m + b, z, initial=0))
-        if r_bottom == 0:
-            return down
-        field = (np.sqrt(down) * np.exp(1j * k * z)
-                 + r_bottom * down[-1] / np.sqrt(down)
-                 * np.exp(1j * k * (2 * film - z)))
-        cavity = 1 - r_top * r_bottom * down[-1] * np.exp(2j * k * film)
-        return np.abs(field / cavity) ** 2
+        if light_model is not None:
+            return light_model(z, m)
+        return np.exp(-cumulative_trapezoid(a * m + b, z, initial=0))
 
     def rate(s, m):
@@ -133,10 +126,28 @@
 assert m_no_bleach > m_bottom
 
-# Standing waves: ray model of the field checked by the Helmholtz equation
-
-
-def wave_error(n_substrate):
-    r = (n_resist - n_substrate) / (n_resist + n_substrate)
-    z, m, light = expose(points=1001, r_bottom=r)
+# Reflecting substrates: wave field from thin uniform layers, in units of the
+# intensity that enters the resist when nothing is reflected from below
+
+
+def wave_light(z, m, n_substrate):
+    h = z[1] - z[0]
+    extinction = (A * m + B) * wavelength / (4 * np.pi)
+    k = k_vacuum * (n_resist + 0.5j * (extinction[1:] + extinction[:-1]))
+    cos_kh, sin_kh = np.cos(k * h), np.sin(k * h)
+    layers = list(zip(cos_kh.tolist(), (sin_kh / k).tolist(),
+                      (sin_kh * k).tolist()))
+    value, slope = 1.0 + 0j, 1j * k_vacuum * complex(n_substrate)
+    field = [value]
+    for c0, s_over_k, s_times_k in reversed(layers):
+        value, slope = (c0 * value - s_over_k * slope,
+                        s_times_k * value + c0 * slope)
+        field.append(value)
+    incident = (value + slope / (1j * k_vacuum)) / 2
+    return (np.abs(np.array(field[::-1]) / incident) ** 2
+            / (2 / (n_resist + 1)) ** 2)
+
+
+def helmholtz_light(z, m, n_substrate):
+    """Same field by adaptive integration of the wave equation."""
     extinction = (A * m + B) * wavelength / (4 * np.pi)
 
@@ -151,19 +162,57 @@
     field, gradient = wave.y[0][::-1], wave.y[1][::-1]
     incident = (field[0] + gradient[0] / (1j * k_vacuum)) / 2
-    exact = np.abs(field / incident) ** 2 / (2 / (n_resist + 1)) ** 2
-    return np.max(np.abs(exact - light)) / np.max(exact)
-
-
-error_matched = wave_error(n_resist)
-error_silicon = wave_error(n_silicon)
-assert error_matched < 0.05 and error_silicon < 0.05
+    return np.abs(field / incident) ** 2 / (2 / (n_resist + 1)) ** 2
+
+
+def ray_light(z, m, n_substrate):
+    """One downward and one reflected wave, without coupling in the film."""
+    k = k_vacuum * n_resist
+    r_top = (n_resist - 1) / (n_resist + 1)
+    r = (n_resist - n_substrate) / (n_resist + n_substrate)
+    down = np.exp(-cumulative_trapezoid(A * m + B, z, initial=0))
+    field = (np.sqrt(down) * np.exp(1j * k * z) + r * down[-1]
+             / np.sqrt(down) * np.exp(1j * k * (2 * z[-1] - z)))
+    cavity = 1 - r_top * r * down[-1] * np.exp(2j * k * z[-1])
+    return np.abs(field / cavity) ** 2
+
+
+def relative_error(approximate, reference):
+    return np.max(np.abs(approximate - reference)) / np.max(reference)
+
+
+def wave_exposure(n_substrate, points=1001):
+    return expose(points=points, steps=40,
+                  light_model=lambda z, m: wave_light(z, m, n_substrate))
+
+
+z_fine, m_plain, light_plain = expose(points=1001)
+_, m_silicon, light_silicon = wave_exposure(n_silicon)
+error_layers = relative_error(
+    light_silicon, helmholtz_light(z_fine, m_silicon, n_silicon))
+assert error_layers < 1e-3
+error_matched = relative_error(
+    light_plain, helmholtz_light(z_fine, m_plain, n_resist))
+assert error_matched < 0.05
+
+# The ray model holds in a uniform film and worsens in the exposed grating
+m_uniform = np.full_like(m_silicon, m_silicon.mean())
+ray_uniform = relative_error(
+    ray_light(z_fine, m_uniform, n_silicon),
+    helmholtz_light(z_fine, m_uniform, n_silicon))
+ray_grating = relative_error(
+    ray_light(z_fine, m_silicon, n_silicon), light_silicon)
+assert ray_uniform < 0.05
+assert ray_grating > ray_uniform
+
+wave_grid_shift = np.max(np.abs(
+    wave_exposure(n_silicon, points=501)[1] - m_silicon[::2]))
+assert wave_grid_shift < 1e-3
 
 fringe = wavelength / (2 * n_resist)
-m_plain = expose(points=1001)[1]
-window = int(round(fringe / (thickness / 1000)))
-
-
-def reflection_effect(r):
-    change = expose(points=1001, r_bottom=r)[1] - m_plain
+window = int(round(fringe / (z_fine[1] - z_fine[0])))
+
+
+def reflection_effect(m_reflecting):
+    change = m_reflecting - m_plain
     mean = np.convolve(change, np.ones(window) / window, mode="valid")
     return np.max(np.abs(change)), np.max(np.abs(mean))
@@ -171,8 +220,11 @@
 
 r_silicon = (n_resist - n_silicon) / (n_resist + n_silicon)
-silicon_point, silicon_mean = reflection_effect(r_silicon)
-r_coated = np.sqrt(coated_reflectance)
-coated = np.array([reflection_effect(r_coated), reflection_effect(-r_coated)])
-coated_point, coated_mean = coated.max(axis=0)
+silicon_point, silicon_mean = reflection_effect(m_silicon)
+matched_point, _ = reflection_effect(wave_exposure(n_resist)[1])
+coated = []
+for r in (np.sqrt(coated_reflectance), -np.sqrt(coated_reflectance)):
+    n_equivalent = n_resist * (1 - r) / (1 + r)
+    coated.append(reflection_effect(wave_exposure(n_equivalent)[1]))
+coated_point, coated_mean = np.array(coated).max(axis=0)
 assert silicon_point > 0.1 and coated_point < silicon_point
 
@@ -238,6 +290,11 @@
 print(f"Coated, reflectance {coated_reflectance:.3f}, two phases: largest change "
       f"{coated_point:.3f}, fringe-averaged {coated_mean:.3f}")
-print(f"Helmholtz check, error over peak intensity: matched "
-      f"{error_matched:.4f}, silicon {error_silicon:.4f}")
+print(f"Index-matched substrate, full wave: largest change {matched_point:.4f}")
+print(f"Silicon M shift, 501 to 1001 grid points = {wave_grid_shift:.1e}")
+print("Intensity errors relative to the peak:")
+print(f"  layer solution on silicon {error_layers:.1e}, "
+      f"downward light on matched substrate {error_matched:.4f}")
+print(f"  ray model on silicon: uniform film {ray_uniform:.4f}, "
+      f"exposed film {ray_grating:.4f}")
 print(f"Edge ray, aperture {aperture:.2f}: path factor {1/cosine:.4f}, "
       f"bottom change {oblique:+.4f}")
```

Output now:

```
Inputs (rough): A = 0.90 1/um, B = 0.05 1/um, C = 0.015 cm2/mJ
Film thickness = 1.00 um, dose entering = 100 mJ/cm2
Wavelength = 0.365 um, resist index = 1.70
Surface: C*D = 1.500, M0 = 0.2231, F(M0) = 0.7742 1/um
Depth (um), M from integral, M from direct solution, I/I0 from F ratio
  0.00  0.2231  0.2231  1.0000
  0.25  0.2691  0.2691  0.9345
  0.50  0.3203  0.3203  0.8637
  0.75  0.3758  0.3758  0.7888
  1.00  0.4346  0.4346  0.7112
F at bottom = 0.5506 1/um
Simpson nodes y: 0.2231 0.3288 0.4346
Integrand 1/(y F) at nodes (um): 5.7889 4.6100 4.1797
Simpson depth = 1.0010 um
Bottom I/I0 before bleaching = 0.3867
Bottom M if bleaching is ignored = 0.5598
Dose for bottom M = 0.5: 86.50 mJ/cm2, surface M = 0.2732
Profile speed at 100 mJ/cm2 = 0.01938 um per mJ/cm2
Profile shift from 60 to 100 mJ/cm2: law 0.8822 um
Direct shifts at M = 0.45, 0.55, 0.65, 0.75 (um): 0.8822 0.8822 0.8822 0.8822
Largest depth error over five test cases = 1.5e-08 um
Largest I/I0 error over five test cases = 2.6e-08
Bottom M shift, 201 to 401 grid points = 1.1e-08
Neglected effects (changes in M unless stated)
Silicon index (rough) = 6.5 + 2.7i, reflectance from resist = 0.407
Fringe period = 0.1074 um
Bare silicon: largest change 0.434, fringe-averaged 0.089
Coated, reflectance 0.005, two phases: largest change 0.056, fringe-averaged 0.005
Index-matched substrate, full wave: largest change 0.0048
Silicon M shift, 501 to 1001 grid points = 9.9e-05
Intensity errors relative to the peak:
  layer solution on silicon 3.5e-05, downward light on matched substrate 0.0066
  ray model on silicon: uniform film 0.0016, exposed film 0.1213
Edge ray, aperture 0.50: path factor 1.0463, bottom change +0.0111
Index change estimate = 0.0261, relative change of surface transmission = 0.0040
Thermal inputs (rough): lamp 200 mW/cm2, resist conductivity 0.2 W/(m K)
Wafer 725 um, heat capacity 1.66 J/(cm3 K)
Heating bound: across film 0.010 K, wafer 0.83 K
Bottom change for A +10%: +0.0220, for C +10%: -0.0447
ALL CHECKS PASSED
```
